# Dipole correlation of a planar rotor with inertia and Langevin friction: test program

```python
"""
Result under test: a planar rotor with I dw/dt = -I b w + white torque has
    C(t) = <cos(phi(t)-phi(0))> = exp[-g (b t - 1 + exp(-b t))],  g = kT/(I b^2).
Symbols: I moment of inertia, b friction rate (1/ps), w angular velocity,
sigma = sqrt(kT/I) thermal angular velocity (1/ps), D = sigma^2/b Debye rate,
chi = chi' - i chi'' susceptibility divided by its static value.
Independent roads: Fokker-Planck matrix in Hermite functions of w, a field-driven
Fokker-Planck solution, Langevin trajectories, and quadrature. Times are in ps.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma, gammainc, iv

# ---------- inputs (rough values for a small polar molecule in a liquid) ----------
temperature = 300.0            # K
inertia_uA2 = 40.0             # u Angstrom^2
b_example = 10.0               # 1/ps
dipole_debye = 1.9             # D
field_MV_cm = 1.0              # MV/cm
density_nm3 = 0.1              # molecules per nm^3
memory_time = 0.05             # ps, memory of the friction

kT = const.k * temperature
inertia = inertia_uA2 * const.atomic_mass * 1e-20
sigma = np.sqrt(kT / inertia) * 1e-12


def corr(t, b):
    g = (sigma / b) ** 2
    return np.exp(-g * (b * t + np.expm1(-b * t)))


def free_corr(t):
    return np.exp(-0.5 * (sigma * t) ** 2)


def debye_corr(t, b):
    return np.exp(-sigma ** 2 / b * t)


def fokker_planck(k, b, size=90):
    """Backward operator acting on exp(i k phi) times Hermite functions of w."""
    off = np.sqrt(np.arange(1, size))
    w_matrix = sigma * (np.diag(off, 1) + np.diag(off, -1))
    return -b * np.diag(np.arange(size)) + 1j * k * w_matrix


# ---------- mean square angle from the velocity correlation ----------
for b in (1.0, 10.0):
    t_end = 0.7
    half, _ = dblquad(lambda s2, s1: sigma ** 2 * np.exp(-b * (s1 - s2)),
                      0, t_end, 0, lambda s1: s1)
    assert abs(np.exp(-half) - corr(t_end, b)) < 1e-8

# ---------- correlation, Gaussian property and both bounds ----------
worst_fp = 0.0
for b in (0.1, 1.0, 10.0, 100.0):
    g = (sigma / b) ** 2
    for t in (0.1, 0.4, 1.0):
        c1 = expm(fokker_planck(1, b) * t)[0, 0]
        c2 = expm(fokker_planck(2, b) * t)[0, 0]
        worst_fp = max(worst_fp, abs(c1 - corr(t, b)))
        assert abs(c1 - corr(t, b)) < 1e-9
        assert abs(c2 - corr(t, b) ** 4) < 1e-9
        slack = 1e-8           # rounding of the matrix exponential
        ratio_free = c1.real / free_corr(t)
        ratio_debye = c1.real / debye_corr(t, b)
        assert 1 - slack <= ratio_free
        assert ratio_free <= np.exp(sigma ** 2 * b * t ** 3 / 6) * (1 + slack)
        assert 1 - slack <= ratio_debye <= np.exp(g) * (1 + slack)

# ---------- decay rates ----------
b = b_example
g = (sigma / b) ** 2
rates = np.sort(np.linalg.eigvals(-fokker_planck(1, b, 40)).real)[:4]
assert np.allclose(rates, b * (g + np.arange(4)), rtol=1e-8)


# ---------- correlation time ----------
def corr_time(b):
    g = (sigma / b) ** 2
    return np.exp(g) * g ** (-g) * gamma(g) * gammainc(g, g) / b


for b_try in (1.0, 10.0, 50.0):
    # the inertial start lasts about 1/b and is integrated on its own interval
    split = 20 / b_try
    upper = split + 40 * (b_try / sigma ** 2 + 1 / sigma)
    area = sum(quad(corr, lo, hi, args=(b_try,), limit=400,
                    epsabs=1e-11, epsrel=1e-10)[0]
               for lo, hi in ((0, split), (split, upper)))
    assert abs(area / corr_time(b_try) - 1) < 1e-6
area_free, _ = quad(corr, 0, 20 / sigma, args=(0.01,), limit=400)
assert abs(area_free * sigma / np.sqrt(np.pi / 2) - 1) < 0.01


# ---------- frequency response ----------
def chi(omega, b):
    g = (sigma / b) ** 2
    s = g + 1j * omega / b
    term = 1 / s
    total = term
    for n in range(1, 200):
        term = term * g / (s + n)
        total += term
    return 1 - 1j * omega * total / b


def chi_driven(omega, b, size=90):
    """Linear Fokker-Planck response to a weak oscillating field."""
    forward = fokker_planck(-1, b, size)
    source = np.zeros(size, complex)
    source[1] = 0.5j * sigma
    amplitude = np.linalg.solve(1j * omega * np.eye(size) - forward, source)
    return 2 * amplitude[0]


for b_try in (2.0, 10.0):
    for omega in (0.3, 2.0, 15.0):
        assert abs(chi(omega, b_try) - chi_driven(omega, b_try)) < 1e-8
omega_high = 200 * b
tail = -chi_driven(omega_high, b).imag * omega_high ** 3 / (b * sigma ** 2)
assert abs(tail - 1) < 1e-3
x_small = 1e-3
assert abs(iv(1, x_small) / iv(0, x_small) / x_small - 0.5) < 1e-6

debye_rate = sigma ** 2 / b
peak = minimize_scalar(lambda w: chi(w, b).imag, bounds=(0.1, 3.0),
                       method="bounded", options={"xatol": 1e-9}).x
half_omega = brentq(lambda w: -w * chi(w, b).imag - 0.5 * debye_rate, 0.5 * b, 5 * b)


def wavenumber(omega):
    return omega * 1e12 / (2 * np.pi * const.c * 100)


# ---------- Langevin trajectories in the plane and in space ----------
def trajectories(dim, b, seed, count=60000, dt=0.01, steps=200):
    rng = np.random.default_rng(seed)

    def tangent_noise(u):
        xi = rng.standard_normal(u.shape)
        return xi - np.sum(xi * u, axis=1, keepdims=True) * u

    def drift(u, v, h):
        speed = np.sqrt(np.sum(v * v, axis=1, keepdims=True))
        c, s = np.cos(speed * h), np.sin(speed * h)
        return u * c + v / speed * s, v * c - u * speed * s

    u = np.zeros((count, dim))
    u[:, 0] = 1.0
    v = sigma * tangent_noise(u)
    keep, kick = np.exp(-b * dt), sigma * np.sqrt(-np.expm1(-2 * b * dt))
    record = {}
    for step in range(1, steps + 1):
        u, v = drift(u, v, dt / 2)
        v = keep * v + kick * tangent_noise(u)
        u, v = drift(u, v, dt / 2)
        if step in (20, 100, 200):
            record[step] = (u[:, 0].mean(), u[:, 0].std() / np.sqrt(count))
    return record


plane = trajectories(2, b, 11)
space = trajectories(3, b, 12)
for step, (mean, error) in plane.items():
    assert abs(mean - corr(step * 0.01, b)) < 5 * error
theta = sp.symbols("theta", positive=True)
laplace = sp.diff(sp.sin(theta) * sp.diff(sp.cos(theta), theta), theta) / sp.sin(theta)
space_factor = float(sp.simplify(-laplace / sp.cos(theta)))
assert space_factor == 2.0
assert space[100][0] < plane[100][0]


# ---------- friction with exponential memory ----------
def memory_corr(t, b, tau):
    system = np.array([[0, -1, 0, 0], [b / tau, -1 / tau, 0, 0],
                       [1, 0, 0, 0], [0, 0, 1, 0]], float)
    return np.exp(-sigma ** 2 * expm(system * t)[3, 0])


assert abs(memory_corr(0.5, b, 1e-4) - corr(0.5, b)) < 3e-4
grid = np.linspace(0.01, 6, 600)
memory_gap = np.array([memory_corr(t, b, memory_time) for t in grid]) - corr(grid, b)
i_mem = np.argmax(abs(memory_gap))

# ---------- quantum free rotor, explicit sum over levels ----------
m = np.arange(-200, 201)
weight = np.exp(-const.hbar ** 2 * m ** 2 / (2 * inertia * kT))
weight /= weight.sum()


def quantum_free(t):
    return np.sum(weight * np.exp(1j * const.hbar * (2 * m + 1) * t * 1e-12 / (2 * inertia)))


t_thermal = 1 / sigma
quantum_change = quantum_free(t_thermal).real / free_corr(t_thermal) - 1
revival = 2 * np.pi * inertia / const.hbar * 1e12
assert abs(abs(quantum_free(revival)) - 1) < 1e-8
bath = const.hbar * b * 1e12 / kT
bath_change = bath / 2 / np.tanh(bath / 2) - 1

# ---------- dipole coupling and saturation ----------
dipole = dipole_debye * 1e-21 / const.c
coupling = dipole ** 2 * density_nm3 * 1e27 / (4 * np.pi * const.epsilon_0 * kT)
x = dipole * field_MV_cm * 1e8 / kT
saturation = 2 * iv(1, x) / (x * iv(0, x)) - 1

# ---------- output ----------
print(f"temperature: {temperature:.0f} K")
print(f"moment of inertia: {inertia_uA2:.0f} u A^2 = {inertia:.3e} kg m^2")
print(f"friction rate b: {b:.1f} 1/ps")
print(f"thermal angular velocity sqrt(kT/I): {sigma:.4f} 1/ps")
print(f"thermal time sqrt(I/kT): {t_thermal:.4f} ps")
print(f"velocity memory 1/b: {1 / b:.3f} ps")
print(f"gamma = kT/(I b^2): {g:.5f}")
print(f"Debye rate D: {debye_rate:.4f} 1/ps")
print(f"planar Debye time I b/kT: {1 / debye_rate:.4f} ps")
print(f"exact correlation time: {corr_time(b):.4f} ps")
print(f"long-time excess over Debye, exp(gamma)-1: {100 * np.expm1(g):.2f} %")
print("lowest decay rates: " + ", ".join(f"{r:.4f}" for r in rates) + " 1/ps")
print(f"largest error of formula against Fokker-Planck matrix: {worst_fp:.1e}")
print("t (ps) | C exact | C Debye | C free rotor")
for t in (0.05, 0.1, 0.2, 0.5, 1.0, 2.0, 5.0):
    print(f"{t:.2f} | {corr(t, b):.5f} | {debye_corr(t, b):.5f} | {free_corr(t):.5f}")
fine = np.linspace(0, 10, 20001)
print("b (1/ps) | gamma | max |C-free| | max |C-Debye|, 0 to 10 ps")
for b_try in (0.1, 10.0, 100.0):
    exact = corr(fine, b_try)
    print(f"{b_try:.1f} | {(sigma / b_try) ** 2:.4g} | "
          f"{max(abs(exact - free_corr(fine))):.5f} | "
          f"{max(abs(exact - debye_corr(fine, b_try))):.5f}")
print(f"loss peak, exact: {peak * 1e3 / (2 * np.pi):.2f} GHz")
print(f"loss peak, Debye: {debye_rate * 1e3 / (2 * np.pi):.2f} GHz")
print(f"absorption at half the Debye plateau: {wavenumber(half_omega):.1f} 1/cm")
print(f"the same angular frequency over b: {half_omega / b:.4f}")
print(f"high-frequency tail over its limit law at 200 b: {tail:.5f}")
for step in (20, 100, 200):
    print(f"trajectories at {step * 0.01:.1f} ps: plane {plane[step][0]:.4f} +- "
          f"{plane[step][1]:.4f}, space {space[step][0]:.4f} +- {space[step][1]:.4f}")
print(f"Debye rate in space over planar rate: {space_factor:.0f}")
print(f"friction memory assumed: {memory_time:.2f} ps")
print(f"largest change of C by memory: {memory_gap[i_mem]:+.4f} at {grid[i_mem]:.2f} ps")
print(f"quantum change of the real part of free C at thermal time: {100 * quantum_change:+.3f} %")
print(f"time of full dipole reversal of undamped quantum rotor: {revival:.1f} ps")
print(f"hbar b/kT: {bath:.3f}; noise power change at b: {100 * bath_change:+.2f} %")
print(f"dipole moment: {dipole_debye:.1f} D; density: {density_nm3:.1f} 1/nm^3")
print(f"dipole coupling energy over kT: {coupling:.4f}")
print(f"mu E/kT at {field_MV_cm:.0f} MV/cm: {x:.3f}")
print(f"saturation change of static response: {100 * saturation:+.2f} %")
print("no test failed")
```

It prints:

```
temperature: 300 K
moment of inertia: 40 u A^2 = 6.642e-46 kg m^2
friction rate b: 10.0 1/ps
thermal angular velocity sqrt(kT/I): 2.4972 1/ps
thermal time sqrt(I/kT): 0.4005 ps
velocity memory 1/b: 0.100 ps
gamma = kT/(I b^2): 0.06236
Debye rate D: 0.6236 1/ps
planar Debye time I b/kT: 1.6036 ps
exact correlation time: 1.7007 ps
long-time excess over Debye, exp(gamma)-1: 6.43 %
lowest decay rates: 0.6236, 10.6236, 20.6236, 30.6236 1/ps
largest error of formula against Fokker-Planck matrix: 2.7e-13
t (ps) | C exact | C Debye | C free rotor
0.05 | 0.99338 | 0.96930 | 0.99224
0.10 | 0.97732 | 0.93955 | 0.96930
0.20 | 0.93165 | 0.88275 | 0.88275
0.50 | 0.77891 | 0.73213 | 0.45864
1.00 | 0.57051 | 0.53602 | 0.04425
2.00 | 0.30580 | 0.28732 | 0.00000
5.00 | 0.04710 | 0.04425 | 0.00000
b (1/ps) | gamma | max |C-free| | max |C-Debye|, 0 to 10 ps
0.1 | 623.6 | 0.00774 | 0.97354
10.0 | 0.06236 | 0.52865 | 0.05066
100.0 | 0.0006236 | 0.91793 | 0.00062
loss peak, exact: 98.55 GHz
loss peak, Debye: 99.25 GHz
absorption at half the Debye plateau: 57.4 1/cm
the same angular frequency over b: 1.0813
high-frequency tail over its limit law at 200 b: 0.99999
trajectories at 0.2 ps: plane 0.9316 +- 0.0004, space 0.8658 +- 0.0005
trajectories at 1.0 ps: plane 0.5696 +- 0.0019, space 0.3014 +- 0.0021
trajectories at 2.0 ps: plane 0.3014 +- 0.0026, space 0.0771 +- 0.0023
Debye rate in space over planar rate: 2
friction memory assumed: 0.05 ps
largest change of C by memory: -0.0246 at 0.40 ps
quantum change of the real part of free C at thermal time: -0.051 %
time of full dipole reversal of undamped quantum rotor: 39.6 ps
hbar b/kT: 0.255; noise power change at b: +0.54 %
dipole moment: 1.9 D; density: 0.1 1/nm^3
dipole coupling energy over kT: 0.0087
mu E/kT at 1 MV/cm: 0.153
saturation change of static response: -0.29 %
no test failed
```
